# Escape of isotropic recoils through a planar surface barrier: test program

```python
"""
Result under test: recoils of kinetic energy E, isotropic in the volume of a
solid, reach a planar barrier of height U. The escaping fraction of the flux
that arrives at the surface is 1 - U/E for E > U, and zero otherwise.

Symbols: mu = cosine of the angle from the outward normal, inside the solid;
normal energy = E mu^2; energies in eV. Trajectories use mass 1 and barrier
width 1, so that speed = sqrt(2 E). The example is a zinc surface with rough
typical U; trial disturbances are illustrative sizes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import ndtr
from scipy.stats import kstest

rng = np.random.default_rng(12345)

U = 1.4                 # surface barrier, eV (rough value for zinc)
E = 5.0                 # recoil energy, eV
CUTOFF = 100.0          # upper end of cascade spectrum, eV
INSIDE_ANGLE = 30.0     # degrees
TEMPERATURE = 300.0     # K
ZN_MASS_U = 65.38       # atomic mass of zinc, u
WIDTH_NM = 0.2          # barrier width for the wave calculation, nm
ANISOTROPY = -0.3       # trial a in the distribution 1 + a mu
ENERGY_LOSS = 0.5       # trial loss before the barrier, eV
U_ERROR = 0.4           # trial error or half-spread of U, eV


def escape_formula(energy, barrier):
    return 1 - barrier / energy if energy > barrier else 0.0


def random_velocities(energy, count):
    direction = rng.normal(size=(count, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    return np.sqrt(2 * energy) * direction


def arriving_recoils(energy, count=200000):
    """Free flight for unit time from random depths; keep those that arrive."""
    velocity = random_velocities(energy, count)
    depth = rng.random(count) * np.sqrt(2 * energy)
    arrives = velocity[:, 2] > depth
    return velocity[arrives], arrives.mean()


def cross_barrier(normal_speed, barrier, dt=0.01, steps=800):
    """Newton's equation in V(z) = barrier*(3 z^2 - 2 z^3) on 0 < z < 1."""
    def force(z):
        s = np.clip(z, 0, 1)
        return -6 * barrier * s * (1 - s)
    z = np.zeros_like(normal_speed)
    w = normal_speed.copy()
    f = force(z)
    for _ in range(steps):
        w += 0.5 * dt * f
        z += dt * w
        f = force(z)
        w += 0.5 * dt * f
    return z, w


def angular_sum(energy, barrier, cells=20000):
    """Flux-weighted escape fraction by a sum over polar angle."""
    theta = (np.arange(cells) + 0.5) * (np.pi / 2) / cells
    weight = np.cos(theta) * np.sin(theta)
    escapes = energy * np.cos(theta) ** 2 > barrier
    return np.sum(weight * escapes) / np.sum(weight)


# Trajectory counts on both sides of the threshold
print(f"Barrier U = {U:.2f} eV, recoil energy E = {E:.2f} eV")
print("Escape fraction of arriving flux:")
for energy in (1.3, 1.5, 2.8, E, 20.0):
    velocity, arriving_share = arriving_recoils(energy)
    z, w = cross_barrier(velocity[:, 2], U)
    escaped = z > 1
    undecided = (z >= 0) & (z <= 1)
    assert undecided.mean() < 1e-3
    simulated = escaped.mean()
    expected = escape_formula(energy, U)
    if energy < U:
        assert escaped.sum() == 0
    else:
        sigma = np.sqrt(expected * (1 - expected) / len(z))
        # five standard errors plus the small time-step error
        assert abs(simulated - expected) < 5 * sigma + 5e-4
    assert abs(arriving_share - 0.25) < 0.005
    print(f"  E = {energy:5.2f} eV: counted {simulated:.4f},"
          f" formula {expected:.4f}")
    if energy == E:
        main_share, main_count = arriving_share, len(z)
        normal_ratio = velocity[:, 2] ** 2 / (2 * E)
        ks_inside = kstest(normal_ratio, "uniform").statistic
        assert ks_inside * np.sqrt(len(z)) < 2
        parallel_sq = np.sum(velocity[escaped, :2] ** 2, axis=1)
        mu_out_sq = w[escaped] ** 2 / (w[escaped] ** 2 + parallel_sq)
        # a cosine-law flux has mu^2 uniform between 0 and 1
        ks_outside = kstest(mu_out_sq, "uniform").statistic
        assert ks_outside * np.sqrt(escaped.sum()) < 2
        mean_mu_out = np.sqrt(mu_out_sq).mean()
        assert abs(mean_mu_out - 2 / 3) < 0.007

print(f"Arrivals counted at E = {E:.1f} eV: {main_count}")
print(f"Share of layer recoils that arrive: {main_share:.4f}")
print(f"Mean outside cosine, counted: {mean_mu_out:.4f}")

# Unweighted count of outward directions
mu = random_velocities(E, 200000)[:, 2] / np.sqrt(2 * E)
outward = mu[mu > 0]
unweighted_count = np.mean(E * outward ** 2 > U)
unweighted = 1 - np.sqrt(U / E)
assert abs(unweighted_count - unweighted) < 0.008

# Refraction of one recoil, from its trajectory
speed = np.sqrt(2 * E)
angle = np.radians(INSIDE_ANGLE)
_, w_out = cross_barrier(np.array([speed * np.cos(angle)]), U)
angle_traced = np.degrees(np.arctan2(speed * np.sin(angle), w_out[0]))
angle_out = np.degrees(np.arcsin(np.sqrt(E / (E - U)) * np.sin(angle)))
assert abs(angle_traced - angle_out) < 0.05

fraction = escape_formula(E, U)
assert abs(angular_sum(E, U) - fraction) < 1e-4
mu_critical = np.sqrt(U / E)
print(f"U/E (retained fraction): {U / E:.4f}")
print(f"Critical cosine: {mu_critical:.4f}")
print(f"Critical angle: {np.degrees(np.arccos(mu_critical)):.2f} deg")
print(f"Escape fraction: {fraction:.4f}")
print(f"Unweighted outward fraction: {unweighted:.4f}")
print(f"Unweighted, counted: {unweighted_count:.4f}")
print(f"Unweighted, full sphere: {unweighted / 2:.4f}")
print(f"Energy outside: {E - U:.2f} eV")
print(f"Inside angle: {INSIDE_ANGLE:.1f} deg")
print(f"Outside angle, formula: {angle_out:.2f} deg")
print(f"Outside angle, trajectory: {angle_traced:.2f} deg")

# Average over an internal flux spectrum proportional to 1/E^2
edges = np.geomspace(U, CUTOFF, 2001)
centres = np.sqrt(edges[1:] * edges[:-1])
spectrum = 1 / edges[:-1] - 1 / edges[1:]
values = np.array([angular_sum(e, U, 2000) for e in centres])
cascade_sum = np.sum(spectrum * values) / np.sum(spectrum)
cascade = (1 - U / CUTOFF) / 2
assert abs(cascade_sum - cascade) < 1e-3
print(f"Cascade cutoff: {CUTOFF:.0f} eV")
print(f"Cascade average, formula: {cascade:.4f}")
print(f"Cascade average, angular sums: {cascade_sum:.4f}")

# Neglected effects
print("Neglected effects (escape fraction, change):")


def report(label, value):
    print(f"  {label}: {value:.4f}, {value - fraction:+.4f}")


report(f"U higher by {U_ERROR} eV", escape_formula(E, U + U_ERROR))
report(f"U lower by {U_ERROR} eV", escape_formula(E, U - U_ERROR))

offsets = ((np.arange(200) + 0.5) / 100 - 1) * U_ERROR
spread = np.mean([angular_sum(E, U + d) for d in offsets])
assert abs(spread - fraction) < 1e-4
report(f"U spread evenly by +-{U_ERROR} eV", spread)

a = ANISOTROPY
anisotropic = ((1 - mu_critical ** 2) / 2 + a * (1 - mu_critical ** 3) / 3) \
    / (0.5 + a / 3)
upper = quad(lambda m: m * (1 + a * m), mu_critical, 1)[0]
whole = quad(lambda m: m * (1 + a * m), 0, 1)[0]
assert abs(anisotropic - upper / whole) < 1e-10
report(f"distribution 1 + a mu, a = {a}", anisotropic)
report(f"loss of {ENERGY_LOSS} eV", escape_formula(E - ENERGY_LOSS, U))

# Thermal motion: Gaussian velocity added to the recoil velocity
kT = const.k * TEMPERATURE / const.e
width = np.sqrt(kT)


def thermal_flux(x):
    return x * (ndtr((x + speed) / width) - ndtr((x - speed) / width))


top = speed + 10 * width
start = np.sqrt(2 * U)
passed = quad(thermal_flux, start, top, points=[speed], epsabs=1e-11)[0]
arrived = quad(thermal_flux, 0, top, points=[speed], epsabs=1e-11)[0]
thermal = passed / arrived
assert abs(thermal - (1 - (U / E) / (1 + kT / (2 * E)))) < 1e-7
print(f"  kT at {TEMPERATURE:.0f} K: {kT:.5f} eV")
print(f"  thermal motion: {thermal:.5f}, {thermal - fraction:+.5f}")

# Quantum reflection of a zinc atom above the smooth step
mass = ZN_MASS_U * const.atomic_mass
length = WIDTH_NM * 1e-9
energy_scale = const.hbar ** 2 / (2 * mass * length ** 2) / const.e
excess = np.geomspace(1e-8, E - U, 120)     # normal energy above U, eV
k_in = np.sqrt((U + excess) / energy_scale)
k_out = np.sqrt(excess / energy_scale)


def curvature(s):
    return -(U + excess - U * (3 * s ** 2 - 2 * s ** 3)) / energy_scale


steps = 24000
h = -1.0 / steps
psi = np.ones_like(excess, dtype=complex)
slope = 1j * k_out
c_start = curvature(1.0)
for i in range(steps):
    s = 1.0 + i * h
    c_mid, c_end = curvature(s + h / 2), curvature(s + h)
    p1, q1 = slope, c_start * psi
    p2, q2 = slope + h / 2 * q1, c_mid * (psi + h / 2 * p1)
    p3, q3 = slope + h / 2 * q2, c_mid * (psi + h / 2 * p2)
    p4, q4 = slope + h * q3, c_end * (psi + h * p3)
    psi = psi + h / 6 * (p1 + 2 * p2 + 2 * p3 + p4)
    slope = slope + h / 6 * (q1 + 2 * q2 + 2 * q3 + q4)
    c_start = c_end
incoming = (psi + slope / (1j * k_in)) / 2
reflected = (psi - slope / (1j * k_in)) / 2
reflection = np.abs(reflected / incoming) ** 2
transmission = k_out / k_in / np.abs(incoming) ** 2
assert np.max(np.abs(reflection + transmission - 1)) < 1e-5
# the normal energy of the arriving flux is uniform on [0, E]
quantum_loss = trapezoid(reflection * excess, np.log(excess)) / E
assert 0 < quantum_loss < 0.01
wavelength_nm = const.h / np.sqrt(2 * mass * E * const.e) * 1e9
print(f"  barrier width for waves: {WIDTH_NM:.2f} nm")
print(f"  zinc wavelength at E: {wavelength_nm:.5f} nm")
print(f"  flux lost to quantum reflection: {quantum_loss:.2e}")

print("all tests passed")
```

Printed output:

```
Barrier U = 1.40 eV, recoil energy E = 5.00 eV
Escape fraction of arriving flux:
  E =  1.30 eV: counted 0.0000, formula 0.0000
  E =  1.50 eV: counted 0.0657, formula 0.0667
  E =  2.80 eV: counted 0.4920, formula 0.5000
  E =  5.00 eV: counted 0.7184, formula 0.7200
  E = 20.00 eV: counted 0.9297, formula 0.9300
Arrivals counted at E = 5.0 eV: 49987
Share of layer recoils that arrive: 0.2499
Mean outside cosine, counted: 0.6655
U/E (retained fraction): 0.2800
Critical cosine: 0.5292
Critical angle: 58.05 deg
Escape fraction: 0.7200
Unweighted outward fraction: 0.4708
Unweighted, counted: 0.4717
Unweighted, full sphere: 0.2354
Energy outside: 3.60 eV
Inside angle: 30.0 deg
Outside angle, formula: 36.10 deg
Outside angle, trajectory: 36.10 deg
Cascade cutoff: 100 eV
Cascade average, formula: 0.4930
Cascade average, angular sums: 0.4930
Neglected effects (escape fraction, change):
  U higher by 0.4 eV: 0.6400, -0.0800
  U lower by 0.4 eV: 0.8000, +0.0800
  U spread evenly by +-0.4 eV: 0.7200, +0.0000
  distribution 1 + a mu, a = -0.3: 0.6870, -0.0330
  loss of 0.5 eV: 0.6889, -0.0311
  kT at 300 K: 0.02585 eV
  thermal motion: 0.72072, +0.00072
  barrier width for waves: 0.20 nm
  zinc wavelength at E: 0.00159 nm
  flux lost to quantum reflection: 1.23e-04
all tests passed
```
